**Negative roughness power of a disc top-hat correlation**

The program tests the claim that $C(r)=\Delta^2$ for $r<a$ and zero beyond has the spectrum $S(q)=2\pi\Delta^2aJ_1(qa)/q$, which is negative at some wavevectors. Here $\Delta$ is the rms height, $a$ the disc radius, $q$ the roughness wavevector and $k_F$ the Fermi wavevector. It asserts that strip integration reproduces this spectrum, and that a windowed amplitude and a combination of three heights would have negative variance. The windowed power is $-0.089\,S(0)$ from a sum over lattice points and $-0.118\,S(0)$ from an integral, within the allowed difference of $0.05\,S(0)$ for the coarse lattice. A simulation of randomly placed discs agrees with the overlap correlation within 0.03 of the variance at three distances. Angular integration is also asserted to match the closed formula for the momentum relaxation rate. For the CdTe example, with $k_Fa=2.66$, the output shows a top-hat mobility of $-5.8\times10^4$ cm²/Vs, while the disc-overlap and Gaussian correlations both give about $+7.0\times10^4$ cm²/Vs. The program also prints the size of screening, temperature, finite-barrier and other corrections.

## Numerical check

```python
# Result under test: the disc top-hat C(r) = Delta^2 (r < a), 0 (r > a)
# is not a valid height correlation in two dimensions. Its transform
# S(q) = 2 pi Delta^2 a J1(q a)/q is negative at some wavevectors q.
# Delta: rms height; a: disc radius; k: electron wavevector;
# F: change of subband energy per change of well width.
# Dimensionless tests use Delta = a = 1; the example uses nm and meV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j0, j1, jn_zeros

pi = np.pi
nodes, weights = np.polynomial.legendre.leggauss(240)


def top_hat(r):
    return np.where(np.asarray(r) < 1.0, 1.0, 0.0)


def strip_transform(q):
    """Transform of the unit disc by strips, without Bessel functions."""
    t = 0.5 * pi * nodes
    q = np.asarray(q, dtype=float)
    wave = np.cos(q[..., None] * np.sin(t))
    return pi * np.sum(weights * np.cos(t)**2 * wave, axis=-1)


def disc_power(q):
    return 2 * pi * j1(q) / q


def overlap_power(q):
    return 4 * pi * j1(q)**2 / q**2


def gauss_power(q):
    return pi * np.exp(-q**2 / 4)


def overlap_corr(r):
    u = r / 2
    return 2 / pi * (np.arccos(u) - u * np.sqrt(1 - u*u))


def radial_transform(corr, q, r_max):
    return quad(lambda r: 2*pi*r*corr(r)*j0(q*r), 0, r_max,
                limit=200, epsabs=1e-10)[0]


# Disc transform, sign bands and deepest minimum
q_scan = np.linspace(0.02, 15, 3000)
direct = strip_transform(q_scan)
assert np.max(abs(direct - disc_power(q_scan))) < 1e-9
zero_1, zero_2 = jn_zeros(1, 2)
q_min = jn_zeros(2, 1)[0]
assert abs(q_scan[np.argmin(direct)] - q_min) < 0.01
inside = (q_scan > zero_1) & (q_scan < zero_2)
assert np.all(direct[inside] < 0)
assert np.all(direct[q_scan < zero_1] > 0)
depth = float(strip_transform(q_min)) / pi

# Accumulated variance, from quadrature of the strip transform
def collected(q_end):
    q = 0.5 * q_end * (nodes + 1)
    return 0.5*q_end*np.sum(weights*q*strip_transform(q))/(2*pi)


for q_end in (1.0, zero_1, zero_2, 11.0):
    assert abs(collected(q_end) - (1 - j0(q_end))) < 1e-9
first_lobe = collected(zero_1)
negative_band = collected(zero_2) - first_lobe

# Variance of a windowed plane-wave amplitude, summed over point pairs
window = 1.5
spacing = 1 / 6.3
axis = spacing * np.arange(-28, 29)
xx, yy = [v.ravel() for v in np.meshgrid(axis, axis)]
dist2 = (xx[:, None] - xx)**2
dist2 += (yy[:, None] - yy)**2
covariance = (dist2 < 1.0).astype(float)
del dist2
envelope = np.exp(-(xx**2 + yy**2) / (2 * window**2))
amp_c = envelope * np.cos(q_min * xx)
amp_s = envelope * np.sin(q_min * xx)
pair_sum = amp_c @ covariance @ amp_c + amp_s @ covariance @ amp_s
window_sum = pair_sum * spacing**2 / np.sum(envelope**2) / pi
del covariance
window_int = radial_transform(
    lambda r: np.exp(-r*r / (4*window**2)), q_min, 1.0) / pi
# A disc edge on this square lattice is resolved to a few per cent.
assert abs(window_sum - window_int) < 0.05
assert window_sum < 0 and window_int < 0
wide_int = radial_transform(
    lambda r: np.exp(-r*r / (4*30.0**2)), q_min, 1.0) / pi
assert abs(wide_int - depth) < 1e-3

# Three collinear points and the height-difference inequality
points = np.array([0.0, 0.9, 1.8])
matrix3 = top_hat(abs(points[:, None] - points))
combo = np.array([1.0, -1.0, 1.0])
three_variance = combo @ matrix3 @ combo
lowest_eigenvalue = np.linalg.eigvalsh(matrix3)[0]
assert three_variance < 0 and lowest_eigenvalue < 0


def flat_smooth(r):
    return np.exp(-r**4)


def gauss_corr(r):
    return np.exp(-r**2)


def difference_ratio(corr, r):
    return (1 - corr(2*r)) / (1 - corr(r))


smooth_ratio = difference_ratio(flat_smooth, 0.2)
gauss_ratio = difference_ratio(gauss_corr, 0.2)
assert smooth_ratio > 4 and gauss_ratio <= 4
smooth_q = np.linspace(0.1, 12, 120)
smooth_s = np.array([radial_transform(flat_smooth, q, 4.0)
                     for q in smooth_q])
smooth_s0 = radial_transform(flat_smooth, 0.0, 4.0)
smooth_min = smooth_s.min() / smooth_s0
smooth_min_q = smooth_q[np.argmin(smooth_s)]
assert smooth_min < -1e-3

# Valid alternatives: transforms from their real-space definitions
for q in (0.3, 1.7, 3.9, 5.1, 8.0):
    value = radial_transform(overlap_corr, q, 2.0)
    assert abs(value - overlap_power(q)) < 1e-6
    value = radial_transform(gauss_corr, q, 8.0)
    assert abs(value - gauss_power(q)) < 1e-7

# Randomly placed independent discs, mean coverage one
rng = np.random.default_rng(12)
trials, most = 100000, 25
count = rng.poisson(8 / pi, trials)
assert count.max() <= most
present = np.arange(most) < count[:, None]
px = rng.uniform(-1, 3, (trials, most))
py = rng.uniform(-1, 1, (trials, most))
height_0 = np.sum(present & (px**2 + py**2 < 1), axis=1)
simulated = {}
for r in (0.5, 1.0, 1.5):
    height_r = np.sum(present & ((px-r)**2 + py**2 < 1), axis=1)
    simulated[r] = np.cov(height_0, height_r)[0, 1]
    # Tolerance covers several standard errors of the simulation.
    assert abs(simulated[r] - overlap_corr(r)) < 0.03

# Worked example: rough typical CdTe quantum-well parameters
mass, width, density_cm = 0.10, 10.0, 5e11
rms, radius = 0.30, 15.0
eps_r, barrier, gap = 10.0, 200.0, 1600.0
temperature = 4.2
hbar_mev = const.hbar / const.e * 1e3
h2m = const.hbar**2 / (mass*const.m_e) / const.e * 1e21
k_f = np.sqrt(2 * pi * density_cm * 1e-14)
fermi = h2m * k_f**2 / 2
level_1 = h2m * pi**2 / (2 * width**2)
force = 2 * level_1 / width
step = 1e-4
force_fd = (h2m*pi**2/2) * ((width-step)**-2
                            - (width+step)**-2) / (2*step)
assert abs(force_fd / force - 1) < 1e-6
theta = 0.5 * pi * (nodes + 1)
theta_w = 0.5 * pi * weights
q_tf = (mass*const.m_e*const.e**2 /
        (2*pi*const.epsilon_0*eps_r*const.hbar**2)) * 1e-9


def form_factor(x):
    d = x*x + 4*pi**2
    return (3*x + 8*pi**2/x
            - 32*pi**4*(1-np.exp(-x))/(x*x*d)) / d


z = (np.arange(800) + 0.5) / 800
rho = 2 * np.sin(pi*z)**2 / 800
for x in (0.5, 2.0, 3.5):
    brute = rho @ np.exp(-x*abs(z[:, None]-z)) @ rho
    assert abs(brute - form_factor(x)) < 1e-4


def rate(k, power, screened=False, transport=True):
    q = 2 * k * np.sin(theta/2)
    spectrum = rms**2 * radius**2 * power(q*radius)
    if screened:
        spectrum = spectrum/(1+q_tf*form_factor(q*width)/q)**2
    angular = 1 - np.cos(theta) if transport else 1.0
    integral = 2 * np.sum(theta_w * spectrum * angular)
    return force**2 * integral / (2*pi*h2m*hbar_mev)


def top_hat_rate(k):
    x = k * radius
    scale = 2*pi*(force*rms*radius)**2 / (h2m*hbar_mev)
    return scale * j0(x) * j1(x) / x


for x in (0.5, 2.0, 2.8, 3.5, 4.5):
    numeric = rate(x/radius, strip_transform)
    closed = top_hat_rate(x/radius)
    assert abs(numeric-closed) < 1e-8*top_hat_rate(0.01/radius)


def mobility(relaxation_rate):
    return const.e/(mass*const.m_e*relaxation_rate)*1e4


models = {"top-hat": strip_transform,
          "disc overlap": overlap_power, "Gaussian": gauss_power}
rates = {name: rate(k_f, power) for name, power in models.items()}
screened = {name: rate(k_f, power, True)
            for name, power in models.items()}
assert rates["top-hat"] < 0
assert rates["disc overlap"] > 0 and rates["Gaussian"] > 0
angle = 2 * np.degrees(np.arcsin(zero_1/(2*k_f*radius)))
probe = np.radians(np.array([angle-1, angle+1]))
probe_s = strip_transform(2*k_f*radius*np.sin(probe/2))
assert probe_s[0] > 0 and probe_s[1] < 0
edge_k = np.array([jn_zeros(0, 1)[0], zero_1]) / radius
edge_density = edge_k**2 / (2*pi) * 1e14
for factor, sign in ((0.98, 1), (1.02, -1)):
    value = rate(edge_k[0]*factor, strip_transform)
    assert np.sign(value) == sign
for factor, sign in ((0.98, -1), (1.02, 1)):
    value = rate(edge_k[1]*factor, strip_transform)
    assert np.sign(value) == sign


# Sizes of effects outside the base model
def thermal_rate(temp):
    kt = const.k * temp / const.e * 1e3
    chemical = fermi + kt*np.log1p(-np.exp(-fermi/kt))
    energy = np.linspace(1e-5, fermi + 35*kt, 12000)
    arg = np.clip((energy-chemical)/(2*kt), -300, 300)
    weight = energy / np.cosh(arg)**2
    values = top_hat_rate(np.sqrt(2*energy/h2m))
    return np.sum(weight*values) / np.sum(weight)


def finite_level(well_width):
    def mismatch(energy):
        k = np.sqrt(2*energy/h2m)
        decay = np.sqrt(2*(barrier-energy)/h2m)
        return k*np.sin(k*well_width/2)-decay*np.cos(k*well_width/2)
    top = min(barrier, h2m*pi**2/(2*well_width**2))
    return brentq(mismatch, 1e-8, top*(1-1e-10), xtol=1e-12)


finite_force = (finite_level(width-0.01)
                - finite_level(width+0.01)) / 0.02
force_ratio = (finite_force/force)**2
width_level = hbar_mev * rate(k_f, gauss_power, transport=False)
second_order = 3 * rms / (2 * width)
nonparabolic = 2 * (level_1 + fermi) / gap


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("first negative band starts, q a", zero_1)
show("first negative band ends, q a", zero_2)
show("deepest minimum at q a", q_min)
show("S there / S(0)", depth)
show("variance in first positive lobe / Delta^2", first_lobe)
show("variance in first negative band / Delta^2", negative_band)
show("window length l / a", window, "", ".1f")
show("windowed power / S(0), point-pair sum", window_sum)
show("windowed power / S(0), integral", window_int)
show("three-point variance / Delta^2", three_variance)
show("D(0.4a)/D(0.2a), exp[-(r/a)^4]", smooth_ratio)
show("D(0.4a)/D(0.2a), Gaussian", gauss_ratio)
show("smooth flat top: lowest S/S(0) on scan", smooth_min)
show("smooth flat top: q a at that point", smooth_min_q, "", ".1f")
for r in simulated:
    print(f"random discs, r/a={r}: simulated {simulated[r]:.3f}, "
          f"overlap formula {overlap_corr(r):.3f}")
show("CdTe mass (rough)", mass, "m_e", ".2f")
show("well width", width, "nm", ".1f")
show("electron density", density_cm, "cm^-2", ".2e")
show("rms roughness Delta", rms, "nm", ".2f")
show("disc radius a", radius, "nm", ".1f")
show("Fermi wavevector", k_f, "nm^-1")
show("k_F a", k_f*radius)
show("Fermi energy", fermi, "meV", ".2f")
show("ground subband energy", level_1, "meV", ".2f")
show("F", force, "meV/nm", ".3f")
show("S(0), all three models", pi*(rms*radius)**2, "nm^4", ".2f")
show("top-hat S at minimum", depth*pi*(rms*radius)**2,
     "nm^4", ".2f")
show("negative band starts", zero_1/radius, "nm^-1")
show("negative band ends", zero_2/radius, "nm^-1")
show("negative probability above angle", angle, "degrees", ".1f")
show("negative mobility from density", edge_density[0],
     "cm^-2", ".3e")
show("negative mobility to density", edge_density[1],
     "cm^-2", ".3e")
for name in models:
    print(f"{name}: rate {rates[name]:.3e} s^-1, "
          f"mobility {mobility(rates[name]):.3e} cm2/Vs")
for name in models:
    print(f"{name}, screened: rate {screened[name]:.3e} s^-1")
print(f"screening: eps_r {eps_r:.1f}, q_TF {q_tf:.3f} nm^-1")
for temp in (temperature, 77.0):
    show(f"top-hat mean rate at {temp:.1f} K", thermal_rate(temp),
         "s^-1", ".3e")
show("barrier height (rough)", barrier, "meV", ".0f")
show("finite/hard-wall rate ratio", force_ratio, "", ".3f")
show("band gap (rough)", gap, "meV", ".0f")
show("nonparabolic mass shift, rough fraction", nonparabolic,
     "", ".3f")
show("second-order height term / first", second_order, "", ".3f")
show("next subband above first, hard wall", 3*level_1, "meV", ".1f")
show("Gaussian-model hbar/tau_q", width_level, "meV", ".2f")
show("hbar/tau_q / Fermi energy", width_level/fermi, "", ".3f")
print("no test failed")
```

Running it gives:

```
first negative band starts, q a: 3.8317
first negative band ends, q a: 7.0156
deepest minimum at q a: 5.1356
S there / S(0): -0.1323
variance in first positive lobe / Delta^2: 1.4028
variance in first negative band / Delta^2: -0.7029
window length l / a: 1.5
windowed power / S(0), point-pair sum: -0.0894
windowed power / S(0), integral: -0.1181
three-point variance / Delta^2: -1.0000
D(0.4a)/D(0.2a), exp[-(r/a)^4]: 15.8096
D(0.4a)/D(0.2a), Gaussian: 3.7708
smooth flat top: lowest S/S(0) on scan: -0.0563
smooth flat top: q a at that point: 5.1
random discs, r/a=0.5: simulated 0.687, overlap formula 0.685
random discs, r/a=1.0: simulated 0.393, overlap formula 0.391
random discs, r/a=1.5: simulated 0.149, overlap formula 0.144
CdTe mass (rough): 0.10 m_e
well width: 10.0 nm
electron density: 5.00e+11 cm^-2
rms roughness Delta: 0.30 nm
disc radius a: 15.0 nm
Fermi wavevector: 0.1772 nm^-1
k_F a: 2.6587
Fermi energy: 11.97 meV
ground subband energy: 37.60 meV
F: 7.521 meV/nm
S(0), all three models: 63.62 nm^4
top-hat S at minimum: -8.42 nm^4
negative band starts: 0.2554 nm^-1
negative band ends: 0.4677 nm^-1
negative probability above angle: 92.2 degrees
negative mobility from density: 4.091e+11 cm^-2
negative mobility to density: 1.039e+12 cm^-2
top-hat: rate -3.037e+11 s^-1, mobility -5.792e+04 cm2/Vs
disc overlap: rate 2.496e+11 s^-1, mobility 7.048e+04 cm2/Vs
Gaussian: rate 2.498e+11 s^-1, mobility 7.041e+04 cm2/Vs
top-hat, screened: rate -2.012e+11 s^-1
disc overlap, screened: rate 4.674e+10 s^-1
Gaussian, screened: rate 3.475e+10 s^-1
screening: eps_r 10.0, q_TF 0.378 nm^-1
top-hat mean rate at 4.2 K: -2.983e+11 s^-1
top-hat mean rate at 77.0 K: 3.963e+10 s^-1
barrier height (rough): 200 meV
finite/hard-wall rate ratio: 0.222
band gap (rough): 1600 meV
nonparabolic mass shift, rough fraction: 0.062
second-order height term / first: 0.045
next subband above first, hard wall: 112.8 meV
Gaussian-model hbar/tau_q: 1.05 meV
hbar/tau_q / Fermi energy: 0.087
no test failed
```
